# A one-third-power bound on time-averaged coarsening of slope-selecting mounds: a numerical check

```python
"""
RESULT UNDER TEST
For u_t = -div[(1-|grad u|^2) grad u] - Lap^2 u on a periodic cell, with
  E = < (Lap u)^2/2 + (1-|grad u|^2)^2/4 >   (energy per area, <.> = area mean)
  W = < u^2 >^(1/2)                          (rms height, mean height zero)
one has E*W >= c = 1/40 whenever E <= 1/5, and, counting time from a state
with E <= 1/5 and rms height W0,
  integral_0^T E^2 dt >= (c^4 T/16)^(1/3)    for all T >= 2 W0^3/c.
Complex slope z = u_x + i u_y, s = |z|^2, d = (d_x - i d_y)/2, q = d(conj z).
Auxiliary fields A = a(s) conj(z), C = b(s) conj(z)^3 with d A + dbar C = g.
Units of the scaled equation: length xi, time tau, height slope*xi.
"""
import numpy as np
from scipy import fft as sf
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.special import k1 as bessel_k1

C_LOW = 1.0 / 40.0
M_SUP = (2.0 / 3.0) ** 1.5 + np.sqrt(2.0) / 6.0


def auxiliary_pair(z):
    s = np.abs(z) ** 2
    big = np.maximum(s, 1.0)
    a = np.where(s <= 1.0, 1.0 - s / 2.0, 0.5 / big)
    b = (3.0 / big**2 - 2.0 / big**3) / 6.0
    return a * np.conj(z), b * np.conj(z) ** 3


def defect(z, q):
    s = np.abs(z) ** 2
    big = np.maximum(s, 1.0)
    outer = -(big - 1.0) / big**4 * np.conj(z) ** 4 * np.conj(q)
    return np.where(s <= 1.0, (1.0 - s) * q, outer)


# ---- differential identity: finite differences against the formula ----
rng = np.random.default_rng(7)
px, py = rng.uniform(0, 6, 4000), rng.uniform(0, 6, 4000)


def slope_at(x, y):
    w = y + 0.4 * x
    return 1.2 * np.cos(x) - 0.36 * np.sin(w) - 0.9j * np.sin(w)


step = 1e-5
Axp, Cxp = auxiliary_pair(slope_at(px + step, py))
Axm, Cxm = auxiliary_pair(slope_at(px - step, py))
Ayp, Cyp = auxiliary_pair(slope_at(px, py + step))
Aym, Cym = auxiliary_pair(slope_at(px, py - step))
dA = ((Axp - Axm) - 1j * (Ayp - Aym)) / (4 * step)
dbarC = ((Cxp - Cxm) + 1j * (Cyp - Cym)) / (4 * step)
cw = np.cos(py + 0.4 * px)
uxx, uxy, uyy = -1.2 * np.sin(px) - 0.144 * cw, -0.36 * cw, -0.9 * cw
q_pts = 0.5 * (uxx - uyy - 2j * uxy)
z_pts = slope_at(px, py)
identity_error = np.max(np.abs(dA + dbarC - defect(z_pts, q_pts)))
outside = np.mean(np.abs(z_pts) > 1)
assert 0.1 < outside < 0.9          # both branches are visited
assert identity_error < 1e-4        # second derivatives jump at |z| = 1

# ---- pointwise bounds on a dense range of slopes ----
r = np.concatenate([np.linspace(0, 3, 300001), np.geomspace(3, 1e4, 20001)])
A_r, C_r = auxiliary_pair(r + 0j)
supA, supC = np.abs(A_r).max(), np.abs(C_r).max()
assert abs(supA + supC - M_SUP) < 1e-8
gap = np.abs(1 - r**2)
contrast = np.abs(A_r) ** 2 - np.abs(C_r) ** 2
assert np.all(np.abs(A_r - r / 2) <= gap / 2 + 1e-12)
assert np.all(contrast >= 2 / 9 - gap / 3 - 1e-12)
contrast_unit = np.interp(1.0, r, contrast)
assert abs(contrast_unit - 2 / 9) < 1e-9

# ---- L1 norm of the gradient of the screened kernel, screening 1 ----
kernel_norm = quad(lambda x: x * bessel_k1(x), 0, np.inf)[0]
assert abs(kernel_norm - np.pi / 2) < 1e-7


# ---- lower bounds on E*W as functions of E ----
def product_fourier(E, x=0.25):
    root = np.sqrt(E)
    bracket = 2 / 9 - 2 * root / 3 - (x + root) ** 2
    return 2 * np.sqrt(2) / (np.pi * M_SUP) * x * bracket


def product_elementary(E):
    return np.sqrt(E / 2) * (1 - 2 * np.sqrt(E))


E_small = np.linspace(0, 1 / 400, 2001)
E_large = np.linspace(1 / 400, 1 / 5, 20001)
assert product_fourier(E_small).min() >= C_LOW
assert product_elementary(E_large).min() >= C_LOW


# ---- the Fourier inequality on given surfaces ----
def fourier_split(u, lx, ly):
    nx, ny = u.shape
    kx = 2 * np.pi * np.fft.fftfreq(nx, lx / nx)[:, None]
    ky = 2 * np.pi * np.fft.fftfreq(ny, ly / ny)[None, :]
    kc, ksq = kx + 1j * ky, kx**2 + ky**2
    fwd = lambda f: sf.fft2(f, norm="forward")
    inv = lambda f: sf.ifft2(f, norm="forward")
    uh = fwd(u)
    uh[0, 0] = 0
    z = inv(1j * kc * uh)
    s = np.abs(z) ** 2
    E = 0.5 * np.sum(ksq**2 * np.abs(uh) ** 2) + 0.25 * np.mean((1 - s) ** 2)
    W = np.sqrt(np.sum(np.abs(uh) ** 2))
    kap = 1 / (2 * W)
    A, C = auxiliary_pair(z)
    Ah, Ch = fwd(A), fwd(C)
    diff = np.abs(Ah) ** 2 - np.abs(Ch) ** 2
    weight = kap**2 / (ksq + kap**2)
    low, high = np.sum(weight * diff), np.sum((1 - weight) * diff)
    g = defect(z, inv(0.5j * np.conj(kc) * fwd(np.conj(z))))
    phi = inv((np.conj(kc) * Ah - kc * Ch) / (ksq + kap**2))
    high_from_g = np.mean((-2j * g * np.conj(phi)).real)
    assert np.mean(np.abs(g)) <= E / np.sqrt(2) * (1 + 1e-3)
    assert np.abs(phi).max() <= np.pi * M_SUP / (2 * kap)
    assert low <= (0.25 + np.sqrt(E)) ** 2
    high_cap = np.pi * M_SUP * E / (np.sqrt(2) * kap)
    assert high <= high_cap
    return dict(E=E, W=W, low=low, high=high, g=high_from_g, cap=high_cap)


def periodic_ridge(period, n, slope, rate):
    x = np.arange(n) * period / n - period / 4
    p = slope * (np.tanh(rate * x) - np.tanh(rate * (x - period / 2)) - 1)
    k = 2 * np.pi * np.fft.fftfreq(n, period / n)
    ph = np.fft.fft(p)
    ph[0] = 0
    k[0] = 1
    return np.fft.ifft(ph / (1j * k)).real


def pyramid_energy(period):
    """Two families of well-separated ridges plus the energy of crossings."""
    return 4 / (3 * period) + 8 / period**2


def pyramid_period(E):
    """Inverse of pyramid_energy."""
    return 16 / (np.sqrt(16 / 9 + 32 * E) - 4 / 3)


roof_period, pyr_period = 1024.0, 640.0
roof = periodic_ridge(roof_period, 2048, 1.0, 1 / np.sqrt(2))[:, None]
R = fourier_split(roof, roof_period, 1.0)
ridge = periodic_ridge(pyr_period, 1024, 1 / np.sqrt(2), 0.5)
P = fourier_split(ridge[:, None] + ridge[None, :], pyr_period, pyr_period)
for S in (R, P):
    assert S["E"] < 1 / 400 and S["E"] * S["W"] >= C_LOW
    assert abs(S["high"] - S["g"]) < 1e-3   # aliasing of sharp ridges
assert abs(R["E"] * roof_period / (4 * np.sqrt(2) / 3) - 1) < 2e-3
assert abs(P["E"] / pyramid_energy(pyr_period) - 1) < 2e-3
assert abs(pyramid_period(P["E"]) / pyr_period - 1) < 2e-3
sharp_W = pyr_period / (4 * np.sqrt(3))     # rms height of sharp pyramids
assert abs(R["E"] * R["W"] / (np.sqrt(6) / 9) - 1) < 3e-3
pyr_product = pyramid_energy(pyr_period) * sharp_W
assert abs(P["E"] * P["W"] / pyr_product - 1) < 3e-3

# ---- spectral simulation of the full equation (ETD Runge-Kutta 2) ----
n, box, dt, n_steps = 72, 60.0, 0.04, 9750
kx = 2 * np.pi * np.fft.fftfreq(n, box / n)[:, None]
ky = 2 * np.pi * np.fft.rfftfreq(n, box / n)[None, :]
ksq = kx**2 + ky**2
mask = np.ones(ksq.shape)
mask[n // 2, :] = 0
mask[:, -1] = 0
mask[0, 0] = 0
mult = np.full(ksq.shape, 2.0)      # weight of each stored Fourier mode
mult[:, 0] = 1
mult[:, -1] = 1
lin = ksq - ksq**2
arg = lin * dt
safe = np.where(np.abs(arg) < 1e-4, 1.0, arg)
phi1 = np.where(np.abs(arg) < 1e-4, 1 + arg / 2, np.expm1(safe) / safe)
phi2 = np.where(np.abs(arg) < 1e-4, 0.5 + arg / 6, (phi1 - 1) / safe)
decay, h1, h2 = np.exp(arg), dt * phi1, dt * phi2
ikx, iky = 1j * kx * mask, 1j * ky * mask
mirror = (-np.arange(n)) % n        # row holding the mode of opposite kx


def nonlinear(uh):
    p = sf.irfft2(ikx * uh, s=(n, n), norm="forward")
    v = sf.irfft2(iky * uh, s=(n, n), norm="forward")
    s = p * p + v * v
    out = ikx * sf.rfft2(s * p, norm="forward")
    out += iky * sf.rfft2(s * v, norm="forward")
    return out, s


uh = sf.rfft2(rng.standard_normal((n, n)), norm="forward")
uh = uh * mask * (ksq < 1.2**2)
uh *= 0.05 / np.sqrt(np.sum(mult * np.abs(uh) ** 2))
energy, rms, dissip, top = (np.empty(n_steps + 1) for _ in range(4))
for i in range(n_steps + 1):
    nl, s = nonlinear(uh)
    power = mult * (uh.real**2 + uh.imag**2)
    energy[i] = 0.5 * np.sum(ksq**2 * power) + 0.25 * np.mean((1 - s) ** 2)
    rms[i] = np.sqrt(power.sum())
    dissip[i] = np.sum(mult * np.abs(lin * uh + nl) ** 2)
    top[i] = s.max()
    if i < n_steps:
        stage = decay * uh + h1 * nl
        uh = stage + h2 * (nonlinear(stage)[0] - nl)
        # a real surface needs conjugate partners in the column ky = 0;
        # without this, rounding errors there grow unseen by the cubic term
        column = uh[:, 0].copy()
        uh[:, 0] = 0.5 * (column + np.conj(column[mirror]))

lost = energy[0] - energy[-1]
dissipated = np.sum(dissip[1:] + dissip[:-1]) * dt / 2
assert abs(dissipated / lost - 1) < 5e-3    # second-order time stepping
assert np.diff(energy).max() < 1e-9
assert energy[0] > 0.2 and energy[0] * rms[0] < C_LOW   # condition on E needed

i0 = int(np.argmax(energy <= 0.2))
window = int(round(360 / dt))               # 360 time units
assert 0 < i0 and i0 + window <= n_steps
e, w = energy[i0:i0 + window + 1], rms[i0:i0 + window + 1]
t = np.arange(window + 1) * dt
F = cumulative_trapezoid(e**2, t, initial=0)
W0 = w[0]
t_wait = 2 * W0**3 / C_LOW
assert (e * w).min() >= C_LOW
assert np.all(w - W0 <= np.sqrt(F * (1 / e - 1 / e[0]) + 1e-12) + 1e-3)
assert t_wait < t[-1]
late = t >= t_wait
assert np.all(F[late] ** 3 >= C_LOW**4 * t[late] / 16)
fourier_split(sf.irfft2(uh, s=(n, n), norm="forward"), box, box)

# ---- extremal path E*W = c, (dW/dt)^2 = -dE/dt, started at W = 1 ----
T1 = 2 / C_LOW
times = T1 * np.geomspace(1, 1000, 60)
path = solve_ivp(lambda t_, y: [C_LOW / y[0]**2, (C_LOW / y[0]) ** 2],
                 (0, times[-1] * 1.0001), [1.0, 0.0], t_eval=times,
                 rtol=1e-9, atol=1e-12)
W_path, F_path = path.y
E_path = C_LOW / W_path
check_rate = np.gradient(E_path, times)[30]
assert abs(-check_rate / (C_LOW / W_path[30]**2) ** 2 - 1) < 0.03
assert np.all(F_path**3 >= C_LOW**4 * times / 16)
path_power = np.log(E_path[-1] / E_path[-10]) / np.log(times[-1] / times[-10])
assert abs(path_power + 1 / 3) < 2e-3

# ---- example: rough values in the regime of Fe(001) homoepitaxy ----
nu, K, slope, rate = 0.1, 0.1, 0.25, 0.01   # nm^2/s, nm^4/s, 1, nm/s
lattice = 0.287                             # nm, rough
layer, site = lattice / 2, lattice**2
xi, tau = np.sqrt(K / nu), K / nu**2
kk = np.linspace(0.01, 1.5, 200001) / xi
growth = nu * kk**2 - K * kk**4
first_wave = 2 * np.pi / kk[np.argmax(growth)]
assert abs(first_wave / (2 * np.pi * np.sqrt(2) * xi) - 1) < 1e-4
T = t[-1]
E_rms_run = np.sqrt(F[-1] / T)
E_rms_bound = (C_LOW**2 / 4) ** (1 / 3) * T ** (-1 / 3)
spacing_bound = xi * pyramid_period(E_rms_bound)
spacing_run = xi * pyramid_period(E_rms_run)
assert E_rms_run >= E_rms_bound and spacing_run <= spacing_bound
terrace = np.sqrt(2 * layer * nu / rate)    # small slopes: nu = rate*terrace^2/(2 layer)
noise = np.sqrt(rate * site * layer * tau) / (slope * xi**2)
# the uphill current is at most 2/(3 sqrt(3)) = 0.385 of nu*slope, so an
# asymmetry value near 0.385 means a neglected current as large as that one
asymmetry = rate * terrace**2 / 3 / xi / (nu * slope)
row_ratio = np.hypot(lattice, lattice) / lattice

print(f"identity error, finite differences: {identity_error:.1e}")
print(f"sup|A| = {supA:.5f}, sup|C| = {supC:.5f}, M = {supA + supC:.5f}")
print(f"|A|^2-|C|^2 at unit slope: {contrast_unit:.6f}")
print(f"kernel gradient norm times kappa: {kernel_norm:.6f}")
print(f"Fourier bound on E*W at E=0, x=1/4: {product_fourier(0):.5f}")
print(f"Fourier bound on E*W at E=1/400: {product_fourier(1/400):.5f}")
print(f"elementary bound on E*W at E=1/400: {product_elementary(1/400):.5f}")
print(f"elementary bound on E*W at E=1/5: {product_elementary(1/5):.5f}")
print(f"c used: {C_LOW:.4f}")
for name, per, S in (("roof", roof_period, R), ("pyramid", pyr_period, P)):
    print(f"{name}: period {per:.0f} xi, E {S['E']:.6f}, W {S['W']:.3f}, "
          f"E*W {S['E'] * S['W']:.4f}")
    print(f"  low part {S['low']:.4f}, high part {S['high']:.4f}, "
          f"from g {S['g']:.4f}, cap {S['cap']:.4f}")
print(f"pyramid energy formula with crossings: "
      f"{pyramid_energy(pyr_period):.6f}")
print(f"run: cell {box:.0f} xi, grid {n}x{n}, time step {dt} tau")
print(f"near-flat start: E {energy[0]:.4f}, W {rms[0]:.4f}, "
      f"E*W {energy[0] * rms[0]:.4f}")
print(f"energy lost {lost:.5f}, time integral of <u_t^2> {dissipated:.5f}")
print(f"clock starts at {i0 * dt:.2f} tau: E {e[0]:.4f}, W0 {W0:.4f}")
print("time/tau     E        W       E*W")
for target in (0, 10, 30, 100, 200, 360):
    j = int(round(target / dt))
    print(f"{t[j]:7.0f}  {e[j]:.5f}  {w[j]:.4f}  {e[j] * w[j]:.4f}")
print(f"smallest E*W after clock start: {(e * w).min():.4f}")
print(f"largest |grad u| after clock start: {np.sqrt(top[i0:].max()):.4f}")
print(f"waiting time 2 W0^3/c: {t_wait:.2f} tau = {t_wait * tau:.0f} s")
print(f"integral of E^2 in run: {F[-1]:.4f} tau; "
      f"bound {(C_LOW**4 * T / 16) ** (1 / 3):.4f} tau")
print(f"prefactor of rms-E bound: {(C_LOW**2 / 4) ** (1 / 3):.5f}")
print(f"prefactor of 1/E bound: {(4 / C_LOW**2) ** (1 / 3):.3f}")
print(f"extremal path: power of E {path_power:.4f}, "
      f"integral/bound {F_path[-1] / (C_LOW**4 * times[-1] / 16)**(1/3):.3f}")
print(f"nu {nu} nm^2/s, K {K} nm^4/s, slope {slope}, growth {rate} nm/s")
print(f"xi {xi:.3f} nm, tau {tau:.2f} s, height unit {slope * xi:.3f} nm")
print(f"fastest-growing wavelength: {first_wave:.2f} nm")
print(f"coarsening time {T * tau:.0f} s, film added {rate * T * tau:.1f} nm")
print(f"rms-in-time E: run {E_rms_run:.5f}, lower bound {E_rms_bound:.5f}")
print(f"pyramid spacing if ridges were well separated: run {spacing_run:.1f} nm, "
      f"upper bound {spacing_bound:.1f} nm")
print(f"rms height: start {W0 * slope * xi:.3f} nm, "
      f"end {w[-1] * slope * xi:.3f} nm")
print(f"lattice constant (rough) {lattice} nm, layer height {layer:.4f} nm")
print(f"terrace length implied by nu at small slopes: {terrace:.2f} nm")
print(f"neglected: noise height on xi^2 in tau / height unit {noise:.3f}")
print(f"neglected: up-down asymmetric current / (nu*slope) {asymmetry:.3f}")
print(f"neglected: row-spacing ratio of two step directions {row_ratio:.3f}")
print(f"neglected: layer height / final rms height "
      f"{layer / (w[-1] * slope * xi):.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
identity error, finite differences: 1.7e-10
sup|A| = 0.54433, sup|C| = 0.23570, M = 0.78003
|A|^2-|C|^2 at unit slope: 0.222222
kernel gradient norm times kappa: 1.570796
Fourier bound on E*W at E=0, x=1/4: 0.04609
Fourier bound on E*W at E=1/400: 0.02853
elementary bound on E*W at E=1/400: 0.03182
elementary bound on E*W at E=1/5: 0.03339
c used: 0.0250
roof: period 1024 xi, E 0.001841, W 147.796, E*W 0.2722
  low part 0.0428, high part 0.1794, from g 0.1794, cap 0.9432
pyramid: period 640 xi, E 0.002103, W 92.358, E*W 0.1942
  low part 0.0436, high part 0.1810, from g 0.1810, cap 0.6731
pyramid energy formula with crossings: 0.002103
run: cell 60 xi, grid 72x72, time step 0.04 tau
near-flat start: E 0.2500, W 0.0500, E*W 0.0125
energy lost 0.16144, time integral of <u_t^2> 0.16144
clock starts at 20.92 tau: E 0.1999, W0 0.8709
time/tau     E        W       E*W
      0  0.19993  0.8709  0.1741
     10  0.18629  1.0391  0.1936
     30  0.16570  1.2719  0.2108
    100  0.13291  1.7064  0.2268
    200  0.10950  2.1499  0.2354
    360  0.08922  2.6436  0.2359
smallest E*W after clock start: 0.1741
largest |grad u| after clock start: 1.1012
waiting time 2 W0^3/c: 52.83 tau = 528 s
integral of E^2 in run: 5.4762 tau; bound 0.0206 tau
prefactor of rms-E bound: 0.05386
prefactor of 1/E bound: 18.566
extremal path: power of E -0.3332, integral/bound 3.434
nu 0.1 nm^2/s, K 0.1 nm^4/s, slope 0.25, growth 0.01 nm/s
xi 1.000 nm, tau 10.00 s, height unit 0.250 nm
fastest-growing wavelength: 8.89 nm
coarsening time 3600 s, film added 36.0 nm
rms-in-time E: run 0.12334, lower bound 0.00757
pyramid spacing if ridges were well separated: run 15.1 nm, upper bound 181.9 nm
rms height: start 0.218 nm, end 0.661 nm
lattice constant (rough) 0.287 nm, layer height 0.1435 nm
terrace length implied by nu at small slopes: 1.69 nm
neglected: noise height on xi^2 in tau / height unit 0.138
neglected: up-down asymmetric current / (nu*slope) 0.383
neglected: row-spacing ratio of two step directions 1.414
neglected: layer height / final rms height 0.217
ALL CHECKS PASSED
```
